# The Landsberg Limit on Solar Energy Conversion: a program that tests the result

```python
# Result under test: the largest work obtainable per unit of incident energy
# from black-body radiation at T_SUN, with surroundings at T_AMB, is
#   eta = 1 - (4/3) x + (1/3) x**4,   x = T_AMB / T_SUN   (Landsberg limit).
# Fluxes are per unit area of a flat converter and are summed over photon modes:
# n = mean photon number of a mode, eps = photon energy, f = fraction of the
# projected hemisphere filled by the sun, exergy = energy - T_AMB * entropy,
# measured from its value for radiation at T_AMB.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.special import xlogy

T_SUN, T_AMB = 6000.0, 300.0
HALF_ANGLE_DEG = 0.267          # rough angular radius of the sun
T_WARM, T_SUN_ALT = 330.0, 5800.0
kB, hbar, c, qe, sigma = const.k, const.hbar, const.c, const.e, const.sigma
x = T_AMB / T_SUN
f = np.sin(np.radians(HALF_ANGLE_DEG))**2

# Mode sum on a logarithmic grid of photon energies
log_eps = np.linspace(np.log(1e-6 * qe), np.log(40.0 * qe), 6001)
eps = np.exp(log_eps)
weight = eps**3 * (log_eps[1] - log_eps[0]) / (4 * np.pi**2 * hbar**3 * c**2)


def bose(T):
    return 1.0 / np.expm1(np.minimum(eps / (kB * T), 700.0))


def mode_entropy(n):
    return (1 + n) * np.log1p(n) - xlogy(n, n)


def energy_flux(n):
    return np.sum(weight * eps * n)


def entropy_flux(n):
    return kB * np.sum(weight * mode_entropy(n))


def available(n):
    return energy_flux(n) - T_AMB * entropy_flux(n)


def landsberg(ratio):
    return 1 - 4 * ratio / 3 + ratio**4 / 3


n_sun, n_amb = bose(T_SUN), bose(T_AMB)
E_sun, S_sun = energy_flux(n_sun), entropy_flux(n_sun)
E_amb, S_amb = energy_flux(n_amb), entropy_flux(n_amb)

# Energy and entropy fluxes against the closed forms
for T, E, S in ((T_SUN, E_sun, S_sun), (T_AMB, E_amb, S_amb)):
    assert abs(E / (sigma * T**4) - 1) < 1e-7
    assert abs(S / (4 * sigma * T**3 / 3) - 1) < 1e-7

# Reversible balance with emission at ambient temperature
heat = T_AMB * (S_sun - S_amb)
work = E_sun - E_amb - heat
eta = work / E_sun
assert abs(eta - landsberg(x)) < 1e-8

# Best black-body emission temperature, found numerically
best_emit = minimize_scalar(lambda T: available(bose(T)), bounds=(100, 1500),
                            method="bounded", options={"xatol": 1e-6}).x
assert abs(best_emit - T_AMB) < 0.01

# Best occupation of single modes, with no spectrum assumed
for energy_eV in (0.01, 0.05, 0.2):
    a = energy_eV * qe / (kB * T_AMB)
    found = minimize_scalar(lambda g: a * np.exp(g) - mode_entropy(np.exp(g)),
                            bounds=(-12, 4), method="bounded",
                            options={"xatol": 1e-9}).x
    assert abs(np.exp(found) * np.expm1(a) - 1) < 1e-5

# Random emitted spectra always cost work
rng = np.random.default_rng(4)
spectrum_costs = []
for _ in range(200):
    amp, phase = rng.normal(size=4), rng.uniform(0, 2 * np.pi, 4)
    shape = sum(amp[j] * np.sin((j + 1) * log_eps + phase[j]) for j in range(4))
    spectrum_costs.append(available(n_amb * np.exp(0.3 * shape))
                          - available(n_amb))
assert min(spectrum_costs) > 0

# Random photon-number statistics of one mode against the thermal free energy
a = 0.05 * qe / (kB * T_AMB)
levels = np.arange(80)
free_min = np.log(-np.expm1(-a))
thermal = np.exp(-a * levels) / np.sum(np.exp(-a * levels))


def free_energy(p):
    return np.sum(a * levels * p) + np.sum(xlogy(p, p))


assert abs(free_energy(thermal) - free_min) < 1e-10
statistics_costs = []
for _ in range(200):
    p = thermal * np.exp(0.3 * rng.normal(size=80))
    statistics_costs.append(free_energy(p / p.sum()) - free_min)
    statistics_costs.append(free_energy(rng.dirichlet(np.ones(80))) - free_min)
assert min(statistics_costs) > 0

# Algebra: stationary emission temperature, factorisation, gap to Carnot
X, Y = sp.symbols("X Y", positive=True)
general = 1 - Y**4 - sp.Rational(4, 3) * X * (1 - Y**3)
assert sp.solve(sp.diff(general, Y), Y) == [X]
limit = sp.expand(general.subs(Y, X))
assert sp.expand(limit - (1 - X)**2 * (3 + 2 * X + X**2) / 3) == 0
assert sp.expand((1 - X) - limit - X * (1 - X**3) / 3) == 0


# Absorbers with Carnot engines; each emits only towards the next cooler one
def cascade(temperatures):
    T = np.asarray(temperatures, dtype=float)
    hotter = np.concatenate(([T_SUN], T[:-1]))
    return np.sum((hotter**4 - T**4) * (1 - T_AMB / T)) / T_SUN**4


single = minimize_scalar(lambda T: -cascade([T]), bounds=(301, 5999),
                         method="bounded", options={"xatol": 1e-7})
T_single, eta_single = single.x, -single.fun
root = brentq(lambda y: 4 * y**5 - 3 * x * y**4 - x, x, 1)
assert abs(T_single - root * T_SUN) < 0.01
double = minimize(lambda T: -cascade(T), [4000, 2000], method="Nelder-Mead",
                  options={"xatol": 1e-5, "fatol": 1e-13})
eta_double = -double.fun
assert eta_single < eta_double < eta

# Split of the single-absorber shortfall, from mode sums
n_abs = bose(T_single)
made_entropy = ((E_sun - energy_flux(n_abs)) / T_single
                - S_sun + entropy_flux(n_abs))
loss_absorb = T_AMB * made_entropy / E_sun
loss_emit = (available(n_abs) - available(n_amb)) / E_sun
assert loss_absorb > 0 and loss_emit > 0
assert abs(eta - eta_single - loss_absorb - loss_emit) < 1e-7

# Many equal temperature steps from the sun down to ambient
ladder = {N: cascade(np.linspace(T_SUN, T_AMB, N + 1)[1:])
          for N in (10, 100, 1000)}
deficit_coefficient = x * (1 - x) * (1 - x**2)
assert ladder[10] < ladder[100] < ladder[1000] < eta
scaled_deficit = 1000 * (landsberg(x) - ladder[1000])
assert abs(scaled_deficit / deficit_coefficient - 1) < 0.01

# Unconcentrated sun: surrounding sky at ambient temperature, or empty sky
E_one = f * E_sun
E_in = E_one + (1 - f) * E_amb
S_in = f * S_sun + (1 - f) * S_amb
eta_one = (E_in - T_AMB * S_in - available(n_amb)) / E_one
assert abs(eta_one - landsberg(x)) < 1e-6
eta_cold = (f * available(n_sun) - available(n_amb)) / E_one
assert abs(eta_cold - (1 - 4 * x / 3 + x**4 / (3 * f))) < 1e-6


# Reciprocal black absorber under one sun, radiating to the whole hemisphere
def one_sun_engine(T):
    return (E_in - energy_flux(bose(T))) * (1 - T_AMB / T) / E_one


one_sun = minimize_scalar(lambda T: -one_sun_engine(T), bounds=(301, 1000),
                          method="bounded", options={"xatol": 1e-5})
assert 0 < -one_sun.fun < eta_single

# Warm emitting surface
warm_extra = available(bose(T_WARM)) - available(n_amb)
warm_full, warm_one = warm_extra / E_sun, warm_extra / E_one
assert warm_extra > 0

# Lossless diffuser: sun and ambient sky mixed evenly over all directions.
# Modes are treated as independent: the converter cannot use the correlations
# between them. With these usable, the bound would stay at eta_one.
n_mixed = f * n_sun + (1 - f) * n_amb
eta_diffuse = (available(n_mixed) - available(n_amb)) / E_one
mean_photon = E_sun / np.sum(weight * n_sun)
dilution_estimate = eta - kB * T_AMB * np.log(1 / f) / mean_photon
assert eta_diffuse < eta_one
assert abs(eta_diffuse - dilution_estimate) < 0.02  # leading-order estimate

print(f"source temperature: {T_SUN:.0f} K")
print(f"ambient temperature: {T_AMB:.0f} K")
print(f"temperature ratio x: {x:.4f}")
print(f"incident energy flux: {E_sun:.5e} W/m2")
print(f"incident entropy flux: {S_sun:.5e} W/(m2 K)")
print(f"emitted energy flux at ambient: {E_amb:.2f} W/m2")
print(f"emitted entropy flux at ambient: {S_amb:.4f} W/(m2 K)")
print(f"heat rejected to surroundings: {heat:.5e} W/m2")
print(f"maximum work flux: {work:.5e} W/m2")
print(f"Landsberg efficiency from mode sums: {100*eta:.4f} %")
print(f"Landsberg efficiency from formula: {100*landsberg(x):.4f} %")
print(f"term 4x/3: {100*4*x/3:.4f} %")
print(f"term x^4/3: {100*x**4/3:.6f} %")
print(f"Carnot efficiency: {100*(1-x):.2f} %")
print(f"best emission temperature found: {best_emit:.3f} K")
print(f"random emitted spectra tried: {len(spectrum_costs)}")
print(f"smallest work cost among them: {min(spectrum_costs):.3e} W/m2")
print(f"random photon statistics tried: {len(statistics_costs)}")
print(f"smallest free-energy cost: {min(statistics_costs):.3e} kT0")
print(f"one reciprocal absorber, best temperature: {T_single:.1f} K")
print(f"one reciprocal absorber, efficiency: {100*eta_single:.2f} %")
print(f"  loss by entropy made on absorption: {100*loss_absorb:.2f} %")
print(f"  loss by exergy of emitted light: {100*loss_emit:.2f} %")
print(f"two one-way absorbers, temperatures: "
      f"{double.x[0]:.0f} K, {double.x[1]:.0f} K")
print(f"two one-way absorbers, efficiency: {100*eta_double:.2f} %")
for N, value in ladder.items():
    print(f"one-way cascade, {N} equal steps: {100*value:.4f} %")
print(f"N times deficit at 1000 steps: {scaled_deficit:.5f} (no unit)")
print(f"predicted limit of N times deficit: {deficit_coefficient:.5f} (no unit)")
print(f"solar half-angle, rough input: {HALF_ANGLE_DEG:.3f} degrees")
print(f"solar fraction f of hemisphere: {f:.4e} (no unit)")
print(f"one-sun energy flux of the model: {E_one:.1f} W/m2")
print(f"one-sun bound, sky at ambient: {100*eta_one:.4f} %")
print(f"one-sun bound, cold empty sky: {100*eta_cold:.2f} %")
print(f"one-sun black absorber, sky at ambient, best temperature: {one_sun.x:.1f} K")
print(f"one-sun black absorber, sky at ambient, efficiency: {-100*one_sun.fun:.2f} %")
print(f"warm surface temperature: {T_WARM:.0f} K")
print(f"warm-surface loss, full concentration: {100*warm_full:.2e} %")
print(f"warm-surface loss, one sun: {100*warm_one:.2f} %")
print(f"alternative source temperature: {T_SUN_ALT:.0f} K")
print(f"limit for that source: {100*landsberg(T_AMB/T_SUN_ALT):.2f} %")
print(f"mean solar photon energy: {mean_photon/qe:.4f} eV")
print(f"bound behind lossless diffuser, mode correlations unused: {100*eta_diffuse:.2f} %")
print(f"estimate from kT0 ln(1/f) per photon: {100*dilution_estimate:.2f} %")
print("done: every assertion held")
```

Running it gives:

```
source temperature: 6000 K
ambient temperature: 300 K
temperature ratio x: 0.0500
incident energy flux: 7.34881e+07 W/m2
incident entropy flux: 1.63307e+04 W/(m2 K)
emitted energy flux at ambient: 459.30 W/m2
emitted entropy flux at ambient: 2.0413 W/(m2 K)
heat rejected to surroundings: 4.89859e+06 W/m2
maximum work flux: 6.85890e+07 W/m2
Landsberg efficiency from mode sums: 93.3335 %
Landsberg efficiency from formula: 93.3335 %
term 4x/3: 6.6667 %
term x^4/3: 0.000208 %
Carnot efficiency: 95.00 %
best emission temperature found: 300.000 K
random emitted spectra tried: 200
smallest work cost among them: 1.135e-01 W/m2
random photon statistics tried: 400
smallest free-energy cost: 1.840e-05 kT0
one reciprocal absorber, best temperature: 2544.3 K
one reciprocal absorber, efficiency: 85.36 %
  loss by entropy made on absorption: 5.25 %
  loss by exergy of emitted light: 2.73 %
two one-way absorbers, temperatures: 3903 K, 1818 K
two one-way absorbers, efficiency: 90.03 %
one-way cascade, 10 equal steps: 92.7705 %
one-way cascade, 100 equal steps: 93.2854 %
one-way cascade, 1000 equal steps: 93.3288 %
N times deficit at 1000 steps: 0.04745 (no unit)
predicted limit of N times deficit: 0.04738 (no unit)
solar half-angle, rough input: 0.267 degrees
solar fraction f of hemisphere: 2.1716e-05 (no unit)
one-sun energy flux of the model: 1595.8 W/m2
one-sun bound, sky at ambient: 93.3335 %
one-sun bound, cold empty sky: 102.93 %
one-sun black absorber, sky at ambient, best temperature: 370.0 K
one-sun black absorber, sky at ambient, efficiency: 11.77 %
warm surface temperature: 330 K
warm-surface loss, full concentration: 1.42e-05 %
warm-surface loss, one sun: 0.66 %
alternative source temperature: 5800 K
limit for that source: 93.10 %
mean solar photon energy: 1.3966 eV
bound behind lossless diffuser, mode correlations unused: 74.08 %
estimate from kT0 ln(1/f) per photon: 73.46 %
done: every assertion held
```
